# Decay of the second radial mode in a cylindrical ambipolar afterglow: test program

```python
"""
Result under test: in an ambipolar afterglow in a long cylinder of radius R,
radial modes J0(x_k r/R) that start with equal |amplitude| reach
|A2/A1| = 0.01 at t* = ln(100) R^2 / (Da (x2^2 - x1^2)).
Symbols: x_k = k-th zero of J0, Da = ambipolar diffusion coefficient,
Di = ion diffusion coefficient, s = r/R, theta = Te/Tgas (ions at Tgas).
Independent road: finite-volume solution of the diffusion equation.
SI units inside; engineering units in the printout.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros

kB, qe, me, eps0 = const.k, const.e, const.m_e, const.epsilon_0
loschmidt = const.physical_constants[
    "Loschmidt constant (273.15 K, 101.325 kPa)"][0]

# ---- chosen model parameters (round, rough values) ----
R = 0.05                        # m
pressure_mTorr = 100.0
Tgas = 300.0                    # K
ion_mass = 40 * const.atomic_mass
reduced_mobility = 1.5e-4       # m^2/(V s) at Loschmidt density
amplitude = 5e15                # m^-3, |A1| = |A2| at t = 0
sigma_en = 5e-20                # m^2, electron-gas momentum transfer
target = 0.01

# ---- transport ----
x1, x2 = jn_zeros(0, 2)
gap = x2**2 - x1**2


def ion_diffusion(T):
    density = pressure_mTorr * 1e-3 * const.torr / (kB * T)
    mobility = reduced_mobility * loschmidt / density
    return density, mobility, mobility * kB * T / qe


gas_density, mu_i, Di = ion_diffusion(Tgas)
Da = 2 * Di
coefficient = np.log(1 / target) / gap
t_star = coefficient * R**2 / Da
nu1, nu2 = Da * x1**2 / R**2, Da * x2**2 / R**2

# Flux equations for unit density and unit downhill gradient: unknown flux, field
v_e = np.sqrt(8 * kB * Tgas / (np.pi * me))
mu_e = qe / (me * gas_density * sigma_en * v_e)
for th in (1.0, 4.0):
    De = mu_e * th * kB * Tgas / qe
    flux, field = np.linalg.solve([[1, -mu_i], [1, mu_e]], [Di, De])
    assert abs(flux / (Di * (1 + th)) - 1) < 5 * mu_i / mu_e

# ---- finite-volume radial Laplacian with n = 0 at the wall ----
N = 200
h = 1.0 / N
s = (np.arange(N) + 0.5) * h
lap = np.zeros((N, N))
for j in range(N):
    inner, outer = j * h, (j + 1) * h
    if j > 0:
        lap[j, j - 1] += inner / (s[j] * h**2)
        lap[j, j] -= inner / (s[j] * h**2)
    if j < N - 1:
        lap[j, j + 1] += outer / (s[j] * h**2)
        lap[j, j] -= outer / (s[j] * h**2)
    else:
        lap[j, j] -= 2 * outer / (s[j] * h**2)
eigenvalues = np.sort(-np.linalg.eigvals(lap).real)[:2]
assert np.allclose(eigenvalues, [x1**2, x2**2], rtol=1e-3)


def mode_amplitude(n, x):
    return 2 * h * np.sum(s * n * j0(x * s)) / j1(x)**2


# ---- admissible initial profiles ----
fine = np.linspace(0, 0.9999, 20001)
same_sign = j0(x1 * fine) + j0(x2 * fine)
hollow_fine = j0(x1 * fine) - j0(x2 * fine)
assert same_sign.min() < -0.01 and hollow_fine.min() > -1e-12
negative = j0(x2 * fine) < -1e-9
largest_ratio = np.min(-j0(x1 * fine[negative]) / j0(x2 * fine[negative]))
wall_limit = x1 * j1(x1) / (x2 * abs(j1(x2)))
assert abs(largest_ratio - wall_limit) < 1e-3
hollow = j0(x1 * s) - j0(x2 * s)


def column(width):
    return np.exp(-(s / width)**2)


width = brentq(lambda w: mode_amplitude(column(w), x2)
               / mode_amplitude(column(w), x1) - 1, 0.2, 0.6)

# ---- sizes of neglected processes ----
T_eV = kB * Tgas / qe
K3 = 8.75e-27 * T_eV**-4.5 * 1e-12          # m^6/s, three-body recombination
recomb_rate = K3 * amplitude**2
debye = np.sqrt(eps0 * kB * Tgas / (amplitude * qe**2))
coulomb_log = np.log(12 * np.pi * amplitude * debye**3)
nu_ei = (4 * np.sqrt(2 * np.pi) / 3 * amplitude * coulomb_log
         * (qe**2 / (4 * np.pi * eps0))**2
         / (np.sqrt(me) * (kB * Tgas)**1.5))
ion_exchange = 2 * me / ion_mass * nu_ei
gas_exchange = 8 / 3 * me / ion_mass * gas_density * sigma_en * v_e
bohm = np.sqrt(2 * kB * Tgas / ion_mass)    # Te = Ti
slip = Da / bohm / R                        # extrapolation length / R
mean_log = (quad(lambda u: u * j0(x1 * u) * np.log(j0(x1 * u)), 0, 1)[0]
            / quad(lambda u: u * j0(x1 * u), 0, 1)[0])
field_work = mean_log - np.log(slip * x1 * j1(x1))
sheath_work = 0.5 * np.log(ion_mass / (2 * np.pi * me))
escape_energy = 2 + sheath_work + field_work    # in units of k Te


def crossing_time(start, recombination=False, escape_cooling=False,
                  theta0=1.0, relax_time=None):
    """Time at which |A2/A1| first reaches the target; also final theta."""
    def rhs(t, y):
        n, theta = y[:-1], y[-1]
        diffusion = Di * (1 + theta) / R**2 * (lap @ n)
        dn = diffusion.copy()
        if recombination:
            dn -= recomb_rate * theta**-4.5 * n**3
        dtheta = 0.0
        if relax_time is not None:
            dtheta = -(theta - 1) / relax_time
        if escape_cooling:
            content = np.sum(s * n)
            wall_loss = -np.sum(s * diffusion) / content
            mean_n = np.sum(s * n**2) / content
            exchange = (ion_exchange * mean_n * theta**-1.5
                        + gas_exchange * np.sqrt(theta))
            dtheta = (exchange * (1 - theta)
                      - (escape_energy - 1.5) / 1.5 * wall_loss * theta)
        return np.append(dn, dtheta)

    run = solve_ivp(rhs, (0, 4 * t_star), np.append(start, theta0),
                    method="BDF", rtol=1e-6, atol=1e-9, dense_output=True)
    assert run.success

    def excess(t):
        n = run.sol(t)[:-1]
        return abs(mode_amplitude(n, x2) / mode_amplitude(n, x1)) - target

    times = np.linspace(0, 4 * t_star, 801)
    below = [i for i, t in enumerate(times) if excess(t) < 0]
    assert below and below[0] > 0
    t_cross = brentq(excess, times[below[0] - 1], times[below[0]])
    return t_cross, run.sol(t_cross)[-1]


t_hollow, _ = crossing_time(hollow)
t_column, _ = crossing_time(column(width))
assert abs(t_hollow / t_star - 1) < 3e-3
assert abs(t_column / t_star - 1) < 3e-3

# Time-dependent Da: integral condition against the diffusion solver
hot_eV, relax = 1.0, 1e-4
theta_hot = hot_eV / T_eV
t_hot = brentq(lambda t: Di * (2 * t + (theta_hot - 1) * relax
               * (1 - np.exp(-t / relax))) - coefficient * R**2, 0, t_star)
t_hot_solver, _ = crossing_time(hollow, theta0=theta_hot, relax_time=relax)
assert abs(t_hot_solver / t_hot - 1) < 5e-3

# Finite cylinder: product solution inserted in the full diffusion equation
r, z, t, D, a, L, x = sp.symbols("r z t D a L x", positive=True)
product = (sp.besselj(0, x * r / a) * sp.sin(sp.pi * z / L)
           * sp.exp(-D * (x**2 / a**2 + sp.pi**2 / L**2) * t))
residual = sp.diff(product, t) - D * (
    sp.diff(r * sp.diff(product, r), r) / r + sp.diff(product, z, 2))
for zero in (x1, x2):
    point = {r: 0.37, z: 0.6, t: 0.11, D: 0.8, a: 1.3, L: 2.1, x: zero}
    assert abs(complex(residual.subs(point).evalf())) < 1e-9

# What one percent in amplitude means for wall flux and content
fundamental_left = target**(x1**2 / gap)
assert abs(fundamental_left - np.exp(-nu1 * t_star)) < 1e-12
flux_share = target * x2 * abs(j1(x2)) / (x1 * j1(x1))
content_share = target * abs(quad(lambda u: u * j0(x2 * u), 0, 1)[0]
                             / quad(lambda u: u * j0(x1 * u), 0, 1)[0])
assert abs(content_share
           - target * abs(j1(x2)) * x1 / (x2 * j1(x1))) < 1e-9

# Finite wall speed: n = -slip dn/ds at s = 1


def wall_condition(y):
    return j0(y) - slip * y * j1(y)


y1, y2 = brentq(wall_condition, 2, x1), brentq(wall_condition, 5, x2)
t_wall = np.log(1 / target) * R**2 / (Da * (y2**2 - y1**2))
t_warm = coefficient * R**2 / (2 * ion_diffusion(400.0)[2])
v_i = np.sqrt(8 * kB * Tgas / (np.pi * ion_mass))
t_rec, _ = crossing_time(hollow, recombination=True)
t_cool, theta_cool = crossing_time(hollow, escape_cooling=True)
t_both, theta_both = crossing_time(hollow, recombination=True,
                                   escape_cooling=True)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Radius R", R * 100, "cm")
show("Pressure", pressure_mTorr, "mTorr")
show("Gas, ion and electron temperature", Tgas, "K")
show("Ion mass", ion_mass / const.atomic_mass, "u")
show("Reduced ion mobility", reduced_mobility * 1e4, "cm2/Vs")
show("Initial mode amplitude", amplitude * 1e-6, "cm^-3")
show("Electron-gas cross section", sigma_en * 1e4, "cm2")
show("Zero x1", x1, "", ".5f")
show("Zero x2", x2, "", ".5f")
show("x2^2 - x1^2", gap, "", ".4f")
show("ln(100)", np.log(1 / target), "", ".5f")
show("Coefficient t* Da/R^2", coefficient, "", ".5f")
show("Gas density", gas_density * 1e-6, "cm^-3")
show("Ion mobility at this density", mu_i * 1e4, "cm2/Vs")
show("Mobility ratio ion/electron", mu_i / mu_e, "", ".2g")
show("Ion diffusion coefficient Di", Di * 1e4, "cm2/s")
show("Ambipolar coefficient Da", Da * 1e4, "cm2/s")
show("Decay rate of mode 1", nu1, "1/s")
show("Decay rate of mode 2", nu2, "1/s")
show("RESULT t* from formula", t_star * 1e3, "ms")
show("t* from solver, hollow profile", t_hollow * 1e3, "ms")
show("t* from solver, Gaussian column", t_column * 1e3, "ms")
show("Gaussian width w/R, exp(-(r/w)^2)", width)
show("Minimum of same-sign pair / A1", same_sign.min(), "", ".3f")
show("Largest allowed same-sign A2/A1", wall_limit)
show("Fundamental left at t*", fundamental_left)
show("Mode 2/mode 1 in wall flux at t*", flux_share * 100, "%", ".3g")
show("Mode 2/mode 1 in content at t*", content_share * 100, "%", ".3g")
show("Ion mean free path / R", 3 * Di / v_i / R, "", ".2g")
show("Debye length / R", debye / R, "", ".2g")
show("Wall extrapolation length / R", slip, "", ".2g")
show("t* with finite wall speed", t_wall * 1e3, "ms")
show("t* with gas at 400 K, same pressure", t_warm * 1e3, "ms")
show("t* in limit Te -> 0", coefficient * R**2 / Di * 1e3, "ms")
show("Hot start: initial Te", hot_eV, "eV")
show("Hot start: cooling time", relax * 1e3, "ms")
show("Hot start: t* from integral", t_hot * 1e3, "ms")
show("Hot start: t* from solver", t_hot_solver * 1e3, "ms")
show("Recombination rate K n^2 at initial mode amplitude", recomb_rate, "1/s", ".2g")
show("t* with recombination, hollow profile", t_rec * 1e3, "ms", ".3g")
show("Electron-ion energy exchange rate", ion_exchange, "1/s", ".2g")
show("Electron-gas energy exchange rate", gas_exchange, "1/s", ".2g")
show("Energy per escaping electron / kTe", escape_energy, "", ".2g")
show("t* with escape cooling, hollow profile", t_cool * 1e3, "ms", ".3g")
show("Te/Tgas then, escape cooling", theta_cool, "", ".2g")
show("t* with both effects, hollow profile", t_both * 1e3, "ms", ".3g")
show("Te/Tgas then, both effects", theta_both, "", ".2g")
print("PASS")
```

Running it gives:

```
Radius R: 5 cm
Pressure: 100 mTorr
Gas, ion and electron temperature: 300 K
Ion mass: 40 u
Reduced ion mobility: 1.5 cm2/Vs
Initial mode amplitude: 5e+09 cm^-3
Electron-gas cross section: 5e-16 cm2
Zero x1: 2.40483
Zero x2: 5.52008
x2^2 - x1^2: 24.6881
ln(100): 4.60517
Coefficient t* Da/R^2: 0.18653
Gas density: 3.219e+15 cm^-3
Ion mobility at this density: 1.252e+04 cm2/Vs
Mobility ratio ion/electron: 0.00012
Ion diffusion coefficient Di: 323.7 cm2/s
Ambipolar coefficient Da: 647.4 cm2/s
Decay rate of mode 1: 149.8 1/s
Decay rate of mode 2: 789 1/s
RESULT t* from formula: 7.204 ms
t* from solver, hollow profile: 7.201 ms
t* from solver, Gaussian column: 7.208 ms
Gaussian width w/R, exp(-(r/w)^2): 0.3699
Minimum of same-sign pair / A1: -0.075
Largest allowed same-sign A2/A1: 0.6647
Fundamental left at t*: 0.34
Mode 2/mode 1 in wall flux at t*: 1.5 %
Mode 2/mode 1 in content at t*: 0.286 %
Ion mean free path / R: 0.0049
Debye length / R: 0.00034
Wall extrapolation length / R: 0.0037
t* with finite wall speed: 7.257 ms
t* with gas at 400 K, same pressure: 4.052 ms
t* in limit Te -> 0: 14.41 ms
Hot start: initial Te: 1 eV
Hot start: cooling time: 0.1 ms
Hot start: t* from integral: 5.32 ms
Hot start: t* from solver: 5.317 ms
Recombination rate K n^2 at initial mode amplitude: 3 1/s
t* with recombination, hollow profile: 7.25 ms
Electron-ion energy exchange rate: 6.5e+02 1/s
Electron-gas energy exchange rate: 6.3e+02 1/s
Energy per escaping electron / kTe: 11
t* with escape cooling, hollow profile: 9.29 ms
Te/Tgas then, escape cooling: 0.52
t* with both effects, hollow profile: 10.9 ms
Te/Tgas then, both effects: 0.5
PASS
```
